# Counting the crystal-field parameters of an f shell by symmetry: a numerical check

```python
# Result under test: the number of crystal-field parameters of an f shell in a
# site of point group G is the number of G-invariants in ranks k = 2, 4, 6,
#   n(G) = average over g of [chi_2 + chi_4 + chi_6](alpha_g),
# alpha_g = rotation angle of the proper part det(g)*g, and
#   chi_k(alpha) = sin((k+1/2) alpha) / sin(alpha/2).
# Claimed: 2 (O, Td, Oh), 3 (T, Th), 4 (D6h), 5 (D4h), 6 (D3d), 27 (C1).
# Field convention: V = sum B_kq C_kq, C_kq = sqrt(4 pi/(2k+1)) Y_kq.
# Independent road: Coulomb fields of symmetric sets of point charges are
# integrated over the f orbitals and the dimension of their span is found.
# Hartree atomic units; the electron sits on a thin shell of radius SHELL.
from math import factorial, pi, sqrt
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.linalg import logm
from scipy.spatial.transform import Rotation
from scipy.special import lpmv

rng = np.random.default_rng(7)
SHELL = 1.0
MEV = 1000 * physical_constants["Hartree energy in eV"][0]


def real_harmonics(k, unit):
    """Rows m = -k..k: sin(|m| phi) for m < 0, cos(m phi) for m >= 0."""
    z = np.clip(unit[:, 2], -1, 1)
    phi = np.arctan2(unit[:, 1], unit[:, 0])
    out = np.zeros((2 * k + 1, len(unit)))
    for m in range(k + 1):
        norm = sqrt((2 * k + 1) / (4 * pi) * factorial(k - m) / factorial(k + m))
        theta_part = norm * lpmv(m, k, z)
        if m == 0:
            out[k] = theta_part
        else:
            out[k + m] = sqrt(2) * theta_part * np.cos(m * phi)
            out[k - m] = sqrt(2) * theta_part * np.sin(m * phi)
    return out


# Product quadrature on the unit sphere
nodes, node_weights = np.polynomial.legendre.leggauss(32)
angles = 2 * pi * np.arange(64) / 64
zz, pp = [a.ravel() for a in np.meshgrid(nodes, angles, indexing="ij")]
ss = np.sqrt(1 - zz**2)
grid = np.column_stack([ss * np.cos(pp), ss * np.sin(pp), zz])
weights = np.repeat(node_weights, 64) * 2 * pi / 64
f_orb = real_harmonics(3, grid)
assert np.allclose((f_orb * weights) @ f_orb.T, np.eye(7), atol=1e-12)


def f_matrix(values):
    """Traceless f-shell matrix of a function given on the sphere grid."""
    mat = (f_orb * (weights * values)) @ f_orb.T
    return mat - np.eye(7) * np.trace(mat) / 7


def coulomb_matrix(charges):
    """Repulsion of the f electron by charges -1 at the given positions."""
    dist2 = (SHELL**2 + np.sum(charges**2, axis=1)[None, :]
             - 2 * SHELL * grid @ charges.T)
    return f_matrix(np.sum(1 / np.sqrt(dist2), axis=1))


def rotation_rep(k, rot):
    """Matrix of a rotation in the real harmonics of degree k."""
    return (real_harmonics(k, grid) * weights) @ real_harmonics(k, grid @ rot).T


def chi(k, alpha):
    return 1 + 2 * sum(np.cos(m * alpha) for m in range(1, k + 1))


def chi_sum(alpha):
    return chi(2, alpha) + chi(4, alpha) + chi(6, alpha)


def numerical_rank(mat):
    """Rank with an absolute threshold and a required gap around it."""
    s = np.linalg.svd(mat, compute_uv=False)
    assert not np.any((s > 1e-9) & (s < 1e-5)), "no clear gap"
    return int(np.sum(s > 1e-7))


# Characters: closed form against traces of numerically built rotations
axis = np.array([1.0, 2.0, 2.0]) / 3
for alpha in (pi, 2 * pi / 3, pi / 2, pi / 3, 0.77):
    rot = Rotation.from_rotvec(alpha * axis).as_matrix()
    for k in (2, 4, 6):
        ratio = np.sin((k + 0.5) * alpha) / np.sin(alpha / 2)
        assert abs(np.trace(rotation_rep(k, rot)) - ratio) < 1e-10
        assert abs(chi(k, alpha) - ratio) < 1e-10
# Real symmetric 7x7 matrices carry ranks 0, 2, 4, 6 and nothing else
test_angles = np.linspace(0, pi, 41)
sym_square = (chi(3, test_angles)**2 + chi(3, 2 * test_angles)) / 2
assert np.allclose(sym_square, 1 + chi_sum(test_angles), atol=1e-10)
print("Summed character chi2+chi4+chi6 (dimensionless):")
for name, alpha in (("0", 0.0), ("180", pi), ("120", 2 * pi / 3),
                    ("90", pi / 2), ("60", pi / 3)):
    print(f"  angle {name:>3s} deg: {round(float(chi_sum(alpha)), 8) + 0.0:.0f}")


def close_group(generators):
    group = [np.eye(3)]
    for element in group:            # the list grows while it is scanned
        for gen in generators:
            new = gen @ element
            if np.min(np.abs(np.array(group) - new).max(axis=(1, 2))) > 1e-6:
                group.append(new)
    return np.array(group)


def turn_z(n):
    return Rotation.from_rotvec([0, 0, 2 * pi / n]).as_matrix()


diag3 = np.array([[0.0, 0, 1], [1, 0, 0], [0, 1, 0]])
two_x, inversion = np.diag([1.0, -1, -1]), -np.eye(3)
mirror_z = np.diag([1.0, 1, -1])
# name: generators, claimed parameters, claimed f levels, claimed frame freedom
cases = {
    "Oh": ([diag3, turn_z(4), inversion], 2, 3, 0),
    "Td": ([diag3, -turn_z(4)], 2, 3, 0),
    "O": ([diag3, turn_z(4)], 2, 3, 0),
    "Th": ([diag3, turn_z(2), inversion], 3, 3, 0),
    "T": ([diag3, turn_z(2)], 3, 3, 0),
    "D6h": ([turn_z(6), two_x, inversion], 4, 5, 0),
    "D3h": ([turn_z(3), two_x, mirror_z], 4, 5, 0),
    "D4h": ([turn_z(4), two_x, inversion], 5, 5, 0),
    "D3d": ([turn_z(3), two_x, inversion], 6, 5, 0),
    "C1": ([], 27, 7, 3),
}
generators_f = [np.real(logm(rotation_rep(
    3, Rotation.from_rotvec(0.5 * e).as_matrix()))) / 0.5 for e in np.eye(3)]

print("Group: order | invariants in rank 2,4,6 | parameters from characters,")
print("  from Coulomb fields | f levels | continuous frame freedoms (counts)")
for name, (gens, claimed, claimed_levels, claimed_free) in cases.items():
    group = close_group(gens)
    proper = group * np.linalg.det(group)[:, None, None]
    cosines = (np.trace(proper, axis1=1, axis2=2) - 1) / 2
    alphas = np.arccos(np.clip(cosines, -1, 1))
    count = np.mean(chi_sum(alphas))
    directions = rng.normal(size=(60, 3))
    directions /= np.linalg.norm(directions, axis=1)[:, None]
    orbits = np.einsum("gij,nj->ngi", group, directions)
    # invariants of each rank from orbit sums of the harmonics
    per_rank = []
    for k in (2, 4, 6):
        sums = real_harmonics(k, orbits.reshape(-1, 3))
        sums = sums.reshape(2 * k + 1, 60, len(group)).mean(axis=2)
        per_rank.append(numerical_rank(sums))
        assert abs(np.mean(chi(k, alphas)) - per_rank[-1]) < 1e-6
    # span of the f-shell matrices of symmetric charge arrangements
    radii = rng.uniform(1.8, 3.0, size=60)
    fields = np.array([coulomb_matrix(r * o) for r, o in zip(radii, orbits)])
    flat = fields.reshape(60, 49)
    span = numerical_rank(flat)
    assert abs(count - claimed) < 1e-6 and span == claimed == sum(per_rank)
    # levels of a generic field, and rotations that keep it in the span
    field = fields[:5].sum(axis=0)
    levels = 1 + int(np.sum(np.diff(np.linalg.eigvalsh(field)) > 1e-7))
    basis = np.linalg.svd(flat, full_matrices=False)[2][:span]
    moves = np.array([(g @ field - field @ g).ravel() for g in generators_f])
    assert numerical_rank(moves) == 3
    free = 3 - numerical_rank(moves - moves @ basis.T @ basis)
    assert levels == claimed_levels and free == claimed_free
    print(f"  {name:4s}: {len(group):2d} | {per_rank[0]},{per_rank[1]},"
          f"{per_rank[2]} | {count:.0f}, {span} | {levels} | {free}")

# Diagonal elements of C_k0 in Y_3m, exact
x = sp.symbols("x")
density = {0: sp.legendre(3, x)**2, 2: (x * (1 - x**2))**2}


def diagonal(k, m):
    top = sp.integrate(sp.expand(sp.legendre(k, x) * density[m]), (x, -1, 1))
    return top / sp.integrate(sp.expand(density[m]), (x, -1, 1))


print("Diagonal elements of C_k0 (dimensionless): m=0, m=2")
cubic = {}
for k in (2, 4, 6):
    d0, d2 = diagonal(k, 0), diagonal(k, 2)
    assert d0 != 0
    print(f"  k={k}: {d0}, {d2}")
    t2 = -(3 * d0 + 2 * d2) / 2      # zero trace and the mean of A2u and T2u
    cubic[k] = (2 * d2 - t2, t2, d0)
print("Cubic level coefficients (dimensionless): A2u, T2u, T1u")
for k in (4, 6):
    print(f"  of B{k}0: " + ", ".join(str(c) for c in cubic[k]))

# Worked example: cube of eight charges, then the cube stretched along z
DISTANCE, STRETCH, MIXING = 4.0, 1.10, 0.30
labels = [(2, 0), (4, 0), (4, 4), (6, 0), (6, 4)]


def tensor(k, q, unit):
    """C_k0, or C_k4 + C_k,-4 for q = 4."""
    scale = sqrt(4 * pi / (2 * k + 1)) * (sqrt(2) if q else 1)
    return scale * real_harmonics(k, unit)[k + q]


design = np.array([f_matrix(tensor(k, q, grid)).ravel() for k, q in labels]).T


def fit_parameters(mat):
    values = np.linalg.lstsq(design, mat.ravel(), rcond=None)[0]
    assert np.max(np.abs(design @ values - mat.ravel())) < 1e-12
    return values


def point_charge_parameters(charges):
    r = np.linalg.norm(charges, axis=1)
    unit = charges / r[:, None]
    return np.array([np.sum(SHELL**k / r**(k + 1) * tensor(k, q, unit))
                     / (2 if q else 1) for k, q in labels])


def show(title, values):
    print(title)
    print("  " + ", ".join(f"B{k}{q}={1000 * v + 0.0:.5f}"
                           for (k, q), v in zip(labels, values)))


corners = np.array([[a, b, c] for a in (-1, 1) for b in (-1, 1)
                    for c in (-1, 1)]) * DISTANCE / sqrt(3)
cube = coulomb_matrix(corners)
b_cube = fit_parameters(cube)
assert np.allclose(b_cube, point_charge_parameters(corners), atol=1e-12)
b40, b60 = b_cube[1], b_cube[3]
assert abs(b40 + 28 / 9 * SHELL**4 / DISTANCE**5) < 1e-12
assert abs(b60 - 16 / 9 * SHELL**6 / DISTANCE**7) < 1e-12
assert abs(b_cube[0]) < 1e-12
assert abs(b_cube[2] - sqrt(5 / 14) * b40) < 1e-12
assert abs(b_cube[4] + sqrt(7 / 2) * b60) < 1e-12
e_a2, e_t2, e_t1 = cube[1, 1], cube[5, 5], cube[3, 3]
formula = [float(c4) * b40 + float(c6) * b60
           for c4, c6 in zip(cubic[4], cubic[6])]
assert np.allclose([e_a2, e_t2, e_t1], formula, atol=1e-12)
expected = np.sort([formula[0]] + [formula[1]] * 3 + [formula[2]] * 3)
assert np.allclose(np.linalg.eigvalsh(cube), expected, atol=1e-12)
back40 = 3 / 4 * (3 * e_t1 - 2 * e_a2 - e_t2)
back60 = 39 / 280 * (4 * e_a2 - 9 * e_t2 + 5 * e_t1)
assert abs(back40 - b40) < 1e-12 and abs(back60 - b60) < 1e-12
print(f"Shell radius {SHELL:.1f} bohr, cube centre to corner {DISTANCE:.1f} bohr")
show("Cube, parameters in mHa:", b_cube)
for name, energy in (("A2u", e_a2), ("T2u", e_t2), ("T1u", e_t1)):
    print(f"  level {name}: {1000 * energy:.5f} mHa = {MEV * energy:.3f} meV")
print(f"  recovered from levels: B40={1000 * back40:.5f}, "
      f"B60={1000 * back60:.5f} mHa")

stretched_corners = corners * np.array([1, 1, STRETCH])
stretched = coulomb_matrix(stretched_corners)
b_long = fit_parameters(stretched)
assert np.allclose(b_long, point_charge_parameters(stretched_corners), atol=1e-12)
assert np.min(np.abs(b_long)) > 1e-7
show(f"Cube stretched along z by factor {STRETCH:.2f}, in mHa:", b_long)
energies = np.linalg.eigvalsh(stretched)
groups = np.split(energies, np.where(np.diff(energies) > 1e-8)[0] + 1)
assert len(groups) == 5
print("  levels in mHa (degeneracy): " + ", ".join(
    f"{1000 * g.mean():.5f} ({len(g)})" for g in groups))

# Rotate the two Eu copies into each other: same spectrum, other parameters
mixer = np.eye(7)
for first, second, t in ((4, 6, MIXING), (2, 0, -MIXING)):
    mixer[first, first] = mixer[second, second] = np.cos(t)
    mixer[first, second], mixer[second, first] = -np.sin(t), np.sin(t)
twin = mixer @ stretched @ mixer.T
b_twin = fit_parameters(twin)
assert np.allclose(np.linalg.eigvalsh(twin), energies, atol=1e-12)
assert np.max(np.abs(b_twin - b_long)) > 1e-5
show(f"Same spectrum after Eu mixing by {MIXING:.2f} rad, in mHa:", b_twin)
print(f"  largest level difference below 1e-9 mHa: "
      f"{np.max(np.abs(np.linalg.eigvalsh(twin) - energies)) < 1e-12}")
print("OK")
```

It prints:

```
Summed character chi2+chi4+chi6 (dimensionless):
  angle   0 deg: 27
  angle 180 deg: 3
  angle 120 deg: 0
  angle  90 deg: -1
  angle  60 deg: 0
Group: order | invariants in rank 2,4,6 | parameters from characters,
  from Coulomb fields | f levels | continuous frame freedoms (counts)
  Oh  : 48 | 0,1,1 | 2, 2 | 3 | 0
  Td  : 24 | 0,1,1 | 2, 2 | 3 | 0
  O   : 24 | 0,1,1 | 2, 2 | 3 | 0
  Th  : 24 | 0,1,2 | 3, 3 | 3 | 0
  T   : 12 | 0,1,2 | 3, 3 | 3 | 0
  D6h : 24 | 1,1,2 | 4, 4 | 5 | 0
  D3h : 12 | 1,1,2 | 4, 4 | 5 | 0
  D4h : 16 | 1,2,2 | 5, 5 | 5 | 0
  D3d : 12 | 1,2,3 | 6, 6 | 5 | 0
  C1  :  1 | 5,9,13 | 27, 27 | 7 | 3
Diagonal elements of C_k0 (dimensionless): m=0, m=2
  k=2: 4/15, 0
  k=4: 2/11, -7/33
  k=6: 100/429, 10/143
Cubic level coefficients (dimensionless): A2u, T2u, T1u
  of B40: -4/11, -2/33, 2/11
  of B60: 80/143, -60/143, 100/429
Shell radius 1.0 bohr, cube centre to corner 4.0 bohr
Cube, parameters in mHa:
  B20=0.00000, B40=-3.03819, B44=-1.81567, B60=0.10851, B64=-0.20300
  level A2u: 1.16550 mHa = 31.715 meV
  level T2u: 0.13861 mHa = 3.772 meV
  level T1u: -0.52711 mHa = -14.343 meV
  recovered from levels: B40=-3.03819, B60=0.10851 mHa
Cube stretched along z by factor 1.10, in mHa:
  B20=7.38837, B40=-2.75027, B44=-1.33909, B60=0.05283, B64=-0.16509
  levels in mHa (degeneracy): -2.72687 (2), 0.20438 (1), 0.96979 (1), 1.39854 (2), 1.48250 (1)
Same spectrum after Eu mixing by 0.30 rad, in mHa:
  B20=5.98643, B40=-2.32968, B44=-4.43884, B60=1.32859, B64=2.83845
  largest level difference below 1e-9 mHa: True
OK
```
